# Density-Gradient Inversion Layers in Root-Density Form: Calibration and Transfer Across Bias

## What a local density formula gets wrong

A classical formula that fixes the electron density by the local potential puts the inversion charge of a transistor in the wrong place. For the gate stack treated below, at 1.6 V above flat band, it puts the mean distance of the electrons from the oxide at 0.46 nm; a Schrödinger–Poisson (SP) calculation gives 1.41 nm. The classical sheet density is then 56% above the SP value at the same gate voltage.

The density-gradient (DG) method repairs much of this with one extra derivative term and one coefficient. Two numerical questions follow: how to solve the equation when the density vanishes at the oxide, and how far a coefficient fitted at one bias can be trusted at another.

## The equation in the root density

Let \(x\) be the distance from the oxide, \(n\) the electron density and \(s=\sqrt n\). In equilibrium the Fermi level is constant and is taken as the energy zero. At a fixed conduction-band edge \(E_C(x)\), minimize

\[
\Omega=\int\left[B\,s'^2+E_C\,n+f(n)\right]dx,\qquad f'(n)=kT\,\eta(n/N_c),\qquad B=\frac{\gamma\hbar^2}{6m}.
\]

Here \(N_c\) is the effective density of states and \(\eta\) inverts the normalized Fermi integral of order 1/2; for Boltzmann statistics \(\eta=\ln(n/N_c)\). The mass is \(m=0.916\,m_0\), but the equation contains only the ratio \(\gamma/m\).

Since \(n=s^2\), \(\delta n=2s\,\delta s\). Integrating the gradient term by parts, with \(\delta s=0\) at both ends, and dividing by 2 gives

\[
-Bs''+\left[E_C+kT\,\eta(s^2/N_c)\right]s=0,\qquad s(0)=0. \tag{1}
\]

The wall condition assumes an impenetrable oxide.

To recover the form in \(\ln n=2\ln s\), use

\[
(\ln n)''+\tfrac12[(\ln n)']^2
=2\left(\frac{s''}{s}-\frac{s'^2}{s^2}\right)+\frac{2s'^2}{s^2}=\frac{2s''}{s}.
\]

The quantum correction is therefore \(-Bs''/s\), or \(-\gamma\hbar^2/12m\) times the left side. Near the wall \(s\ln s\to0\), so (1) gives \(s''\to0\) and \(s\approx cx\). The root density has a finite slope and curvature there; divergence begins with the third derivative, which grows logarithmically. In contrast, \(\ln n\) diverges, and its two derivative terms are \(-2/x^2\) and \(+2/x^2\): a code using \(\ln n\) must resolve their cancellation.

## A Newton iteration that stays positive

On nodes with cell widths \(w_i\), let \(K\) be the finite-volume matrix of \(-d^2/dx^2\), with \(s=0\) at the wall and also at the far end of the grid, where the electron density of the device is negligible. It is symmetric and positive, with negative entries beside the diagonal. The discrete equation is

\[
R_i(s)=B(Ks)_i+w_i(E_i+kT\eta_i)s_i=0 .
\]

A positive solution \(s^*\) exists. The discrete free energy has a minimum because \(f\) grows faster than linearly, and replacing \(s\) by \(|s|\) does not raise it. No interior node can have \(s_i=0\): raising it to a small \(\delta\) adds \(kT w_i\delta^2\ln\delta^2\), which is negative and outweighs the positive terms of order \(\delta^2\).

At a maximum of \(s^*\), \(s''\le0\). Equation (1) then requires \(E_C+kT\eta\le0\), so

\[
\eta\le-\frac{\min E_C}{kT}.
\]

The density with equality defines a constant upper bound, from which the iteration starts.

Define \(\theta=d\eta/d\ln n\). As \(\ln n=2\ln s\), \(s\,d\eta/ds=2\theta\), and the Newton matrix is

\[
J=BK+\mathrm{diag}\,w(E+kT\eta+2kT\theta).
\]

The Newton equation \(J(s_{\rm new}-s)=-R\) becomes, after \(R\) is subtracted from \(Js\),

\[
J\,s_{\rm new}=2kT\,w\,\theta\,s. \tag{2}
\]

The right side is positive. To see that \(J^{-1}\) has no negative entries, set \(H^*=BK+\mathrm{diag}\,w(E+kT\eta^*)\). Then \(H^*s^*=0\). A symmetric matrix with connected, negative off-diagonal entries has a positive vector as its lowest eigenvector, so \(H^*\) has no negative eigenvalue. For \(s\ge s^*\),

\[
J=H^*+\mathrm{diag}\,w\,kT(\eta-\eta^*+2\theta),
\]

and the added diagonal is positive. Thus \(J\) is positive definite with non-positive off-diagonal entries, which makes its inverse non-negative.

The nonlinear term \(g=s\eta\) is also convex:

\[
g'=\eta+2\theta,\qquad
g''=\frac2s\left(\theta+2\frac{d\theta}{d\ln n}\right).
\]

For Boltzmann statistics this is \(2/s\). For Fermi statistics the bracket was evaluated for \(\ln(n/N_c)\) from −15 to 6 and was positive throughout. Convexity gives

\[
0=R(s^*)\ge R(s)+J(s^*-s)=J(s^*-s_{\rm new}),
\]

hence \(s_{\rm new}\ge s^*\). It also gives \(R(s_{\rm new})\ge R(s)+J(s_{\rm new}-s)=0\), so the next step is downward. After the first step the iterates descend and remain above \(s^*\).

Their limit \(\bar s\) is a solution. Multiplying \(\bar H\bar s=0\) by \(s^*\), \(H^*s^*=0\) by \(\bar s\), and subtracting gives

\[
\sum_i w_i kT(\bar\eta_i-\eta_i^*)\,\bar s_i s_i^*=0 .
\]

No term is negative because \(\bar s\ge s^*\), so \(\bar s=s^*\). The positive solution is unique.

For Boltzmann statistics \(J=H^*+2kT\,\mathrm{diag}\,w\) at the solution, so the smallest eigenvalue of \(w^{-1}J\) is \(2kT\). A triangular well gave \(2.000000\,kT\). The device solution at 1.6 V took 15 steps, although \(s\) falls by many orders of magnitude into the bulk. Where the gradient is negligible, \(E+kT\eta=2kT\ln(s/s^*)\), and (2) reduces to

\[
s_{\rm new}=\frac{s}{1+\ln(s/s^*)}.
\]

A large excess is therefore removed by large factors.

## Coupling to Poisson's equation

Let \(\psi\) be the potential, zero in the bulk, with \(E_C=E_{C,\rm bulk}-q\psi\). For acceptor density \(N_A\) and Boltzmann holes \(p\),

\[
\varepsilon\psi''=q(n+N_A-p),\qquad
C_{ox}(V_G-\psi_s)=-\varepsilon\psi'(0),
\]

where \(\psi_s=\psi(0)\) and \(V_G\) is counted from flat band. A change \(\delta\psi\) changes \(E_C\) by \(-q\delta\psi\). Linearizing (1) gives \(J\delta s=q\,w s\,\delta\psi\), hence

\[
w\,\delta n=2q\,(ws)\,J^{-1}(ws)\,\delta\psi .
\]

This response is symmetric and non-negative. Added to the Poisson matrix and the hole response, it gives a positive-definite Newton matrix for \(\psi\). Steps are limited to 0.1 V; this is a practical safeguard, not a convergence proof.

## The reference and the choice of target

The SP reference uses the same hard wall and two parabolic valley ladders of (100) silicon. Two valleys have confinement mass \(0.916\,m_0\) and in-plane mass \(0.19\,m_0\); four have confinement mass \(0.19\,m_0\) and in-plane mass \(\sqrt{0.19\times0.916}\,m_0\). A level \(E_j\) with valley number \(g_j\) and in-plane mass \(m_{d,j}\) holds

\[
N_j=\frac{g_jm_{d,j}kT}{\pi\hbar^2}\ln\left(1+e^{-E_j/kT}\right).
\]

This is a mean-field reference without exchange, correlation or oxide penetration.

Multiply Poisson's equation by \(x\) and integrate. With no potential or field at the far end, \(\int x\psi''dx=-\int\psi'dx=\psi_s\). Therefore

\[
V_G=\frac{q(N+N_d)}{C_{ox}}+\frac q\varepsilon(N\bar z+N_d z_d), \tag{3}
\]

where \(N\) and \(\bar z\) are the electron sheet density and centroid, and \(N_d\), \(z_d\) those of the depletion charge. The centroid thus enters the electrostatics directly. Matching it does not fix \(N\), because the depletion terms may still differ.

## Two limits of the coefficient

Can \(\gamma\) be a constant? Consider one parabolic band with Boltzmann statistics.

**No field.** Hard-wall states vary as \(\sin kx\). Set \(a^2=\hbar^2/2mkT\). Since \(2\sin^2kx=1-\cos2kx\), the thermal average is

\[
\frac n{n_0}=1-\frac{\int e^{-a^2k^2}\cos2kx\,dk}{\int e^{-a^2k^2}dk}=1-e^{-x^2/a^2}.
\]

The missing density has width \(D=\int e^{-x^2/a^2}dx=\sqrt\pi\,a/2\).

In the DG model, \(Bs''=kT\,s\ln(s^2/n_0)\). Multiply by \(2s'\) and integrate from the uniform bulk:

\[
Bs'^2=kT\left[n\ln(n/n_0)-n+n_0\right].
\]

With \(v=s/\sqrt{n_0}\) and \(dx=ds/s'\), the missing width is

\[
D_{DG}=\sqrt{\frac B{kT}}\,I,\qquad
I=\int_0^1\frac{1-v^2}{\sqrt{v^2\ln v^2-v^2+1}}\,dv=1.187.
\]

Because \(B/kT=\gamma a^2/3\), equality of the widths requires

\[
\gamma_{\rm wall}=\frac{3\pi}{4I^2}=1.672.
\]

A weak force \(F\) multiplies the density by \(e^{-x/\ell}\), with \(\ell=kT/F\gg a\). To leading order the zeroth and first moments are \(n_0(\ell-D)\) and \(n_0\ell^2\), so \(\bar z\approx\ell+D\). Matching centroids then means matching \(D\).

**Strong field.** Measure length in \((\hbar^2/2mF)^{1/3}\) and energy in \((\hbar^2F^2/2m)^{1/3}=\lambda kT\). In these units the DG equation is

\[
-\frac\gamma3s''+\left(y+\frac1\lambda\ln s^2-\mu\right)s=0,
\]

where \(\mu\) absorbs \(N_c\) and the normalization. The fitted \(\gamma\) can depend only on \(\lambda\). As \(\lambda\to\infty\) the logarithm drops out, and \(\gamma=3\) reproduces the Airy ground state, the one level still occupied.

Between the limits, the virial theorem gives \(2\langle T\rangle=F\langle x\rangle\) for each level; the wall contributes nothing because it lies at \(x=0\). Thus \(E=\tfrac32F\langle x\rangle\), and the reference centroid is \(2\langle E\rangle/3F\), averaged over Boltzmann weights. Fitting to it gives \(\gamma=1.68\), 1.85, 2.35, 2.80 and 2.98 at \(\lambda=0.1\), 1, 3, 10 and 100. Even in this simple well, \(\gamma\) is not a material constant.

## Calibration at one bias

The example has 0.6 nm of SiO\(_2\)-like interlayer and 2.0 nm of HfO\(_2\), with relative permittivities 3.9 and 20. The equivalent oxide thickness is

\[
0.6+2.0\times\frac{3.9}{20}=0.99\ \text{nm},
\]

which gives \(C_{ox}=3.49\) µF/cm². The acceptor density is \(10^{18}\) cm\(^{-3}\) and the temperature 300 K. Matching the SP centroid at 1.6 V gives \(\gamma=2.96\), or \(B=0.0410\) eV nm². This value is then held fixed. In the table, errors are relative to SP at the same gate voltage, and the last column is \(\gamma\) refitted at each bias.

| \(V_G\) (V) | SP centroid (nm) | centroid error (%) | sheet error (%) | refitted \(\gamma\) |
|---:|---:|---:|---:|---:|
| 1.0 | 1.76 | −2.2 | +53 | 3.19 |
| 1.2 | 1.65 | −0.9 | +47 | 3.05 |
| 1.4 | 1.52 | −0.3 | +11 | 2.98 |
| 1.6 | 1.41 | 0 | +5.7 | 2.96 |
| 1.8 | 1.32 | −0.2 | +4.2 | 2.97 |
| 2.0 | 1.26 | −0.6 | +3.6 | 3.02 |

The centroid transfers well. One reason is its weak sensitivity to the coefficient. At 1.0 V, replacing the refitted 3.19 by 2.96 changes \(\ln\gamma\) by −0.076 and \(\ln\bar z\) by −0.022, a ratio of 0.29. The Airy length, proportional to \(B^{1/3}\), would give 1/3.

The sheet density transfers poorly in weak inversion. There the electrons scarcely alter the potential, and in both models \(N\) varies as the exponential of an energy over \(kT\). A ratio of 1.53 at 1.0 V corresponds to an energy error of

\[
25.85\ \text{meV}\times\ln1.53\approx11\ \text{meV}.
\]

The centroid fit does not control this energy. A possible cause, not isolated here, is that the DG model counts all six valleys in \(N_c\) but confines them with one coefficient.

Equation (3) shows how the sheet error survives at the calibration point. The DG surface potential is 9.8 mV lower, so the oxide drop is larger by that amount. The total semiconductor charge rises by \(C_{ox}\times9.8\ \text{mV}/q=2.1\times10^{11}\) cm\(^{-2}\). The electron density rises by \(2.4\times10^{11}\) cm\(^{-2}\); the depletion charge falls by the difference.

The refitted \(\gamma\) has a shallow minimum, whereas the triangular-well value at the same mean field (that of the depletion charge plus half the electron charge) rises from 2.08 to 2.45. Nor does the fitted value measure how far one subband dominates: it is largest at 1.0 V, where the light-confinement-mass ladder holds 20% of the electrons, against 13% at 2.0 V. The single-band triangular well also leaves out degenerate statistics and the curvature of the potential, so its rise with \(\lambda\) need not carry over to the device.

## Capacitance

Between 1.8 and 2.0 V, \(q\Delta N/\Delta V_G\) is 2.48 µF/cm² in SP, 2.53 in DG and 2.91 classically. Between 1.2 and 1.4 V the values are 1.20, 1.32 and 2.19, so the DG error grows from 2% to 10% towards threshold.

At 1.6 V, the density-of-states (quantum) capacitance at frozen levels is

\[
q^2\sum_j\frac{g_jm_{d,j}}{\pi\hbar^2}\,\frac1{1+e^{E_j/kT}}=18.9\ \text{µF/cm}^2,
\]

while \(\varepsilon/\bar z=7.4\) µF/cm². Charge displacement therefore costs more capacitance than the finite density of states. Placing both in series with \(C_{ox}\) gives 2.10 µF/cm², against 2.27 from the SP charge difference between 1.4 and 1.8 V. The series formula is a size estimate: charge added at \(x'\) shifts the potential at \(x\), relative to the wall, in proportion to \(\min(x,x')\), whose average is below \(\bar z\).

## Error budget and the real stack

Halving the grid spacing changes the SP centroid at 1.6 V by about 0.01%, so discretization is not the limiting error. With the same \(\gamma\) at 360 K, the DG centroid is 2.7% below SP. Using Boltzmann statistics in the DG equation at 300 K lowers its centroid by 1.6%.

The thicknesses, permittivities and doping are rough values in the range of planar silicon transistors with high-k gates. The hard wall is a further source of error. For a rough 3.1 eV barrier and an oxide mass of \(0.5\,m_0\), wave penetration moves the effective wall of the lowest level by 0.09 nm, or 6% of the centroid. The light-confinement-mass levels penetrate further, with a wall shift of about 0.4 nm, which adds to the decrease of the centroid. They also gain population, and because they lie further from the oxide, this works against it. The net change of the centroid, and of the fitted \(\gamma\), is therefore not determined here.

At 1.6 V, a zero-temperature estimate of the exchange shift at the peak density, \(q^2k_F/4\pi^2\varepsilon\) with two valleys, gives 29 meV, about \(kT\). At 300 K the gas is only weakly degenerate, which lowers the shift to about 25 meV. Close agreement with this SP reference in strong inversion therefore does not establish the same accuracy in a device. The estimate does not apply to the 11 meV discrepancy at 1.0 V, where the sheet density is more than four orders of magnitude lower. A semiclassical tunnelling estimate that places all electrons in the lowest level gives about 2 A/cm² at 1.6 V; it omits the faster escape from the light-confinement-mass levels and depends exponentially on the rough barriers. The interlayer field reaches 6.55 MV/cm at 2.0 V, high enough that long-term oxide reliability, absent from the model, would matter.

For this stack at 300 K, one coefficient reproduces the centroid of the hard-wall SP reference to about 2% between 1.0 and 2.0 V; the error against a real device can be larger, because the oxide is penetrable. If the threshold or weak-inversion charge matters, the sheet density must be checked separately. The remaining values are in the numerical output below.

## Computed results

```
interlayer 0.6 nm (k=3.9), HfO2 2.0 nm (k=20.0)
equivalent oxide thickness 0.990 nm, C_ox 3.488 uF/cm2
acceptors 1.0e+18 cm^-3, n_i 1.0e+10 cm^-3, T 300 K
kT 25.85 meV, N_c 2.738e+19 cm^-3
bulk E_C - E_F 1.0380 eV, silicon depth 90 nm
hard-wall integral I 1.18721, gamma_wall 1.6717
gamma extrapolated to lambda=0: 1.6721
triangular well: lambda 0.05, gamma 1.6740
triangular well: lambda 0.1, gamma 1.6775
triangular well: lambda 1, gamma 1.8524
triangular well: lambda 3, gamma 2.3534
triangular well: lambda 10, gamma 2.8046
triangular well: lambda 100, gamma 2.9808
lowest Newton eigenvalue / kT 2.000000 (Boltzmann)
Newton steps of DG solve at calibration: 15
calibration at 1.6 V: gamma 2.9593
gradient coefficient B 0.04103 eV nm2
V_G[V] N_SP N_DG N_class [1e12 cm^-2]
1.0 0.0001 0.0001 0.0010
1.2 0.0445 0.0653 0.4643
1.4 1.5381 1.7088 3.2040
1.6 4.2347 4.4749 6.5999
1.8 7.2059 7.5108 10.1619
2.0 10.2992 10.6743 13.8006
V_G[V] z_SP z_DG z_class [nm]; DG errors of z and N [%]
1.0 1.7577 1.7199 0.5292; -2.15 +52.61
1.2 1.6495 1.6349 0.4802; -0.89 +46.75
1.4 1.5227 1.5188 0.4662; -0.26 +11.10
1.6 1.4071 1.4071 0.4597; +0.00 +5.67
1.8 1.3222 1.3202 0.4545; -0.15 +4.23
2.0 1.2588 1.2514 0.4497; -0.58 +3.64
V_G[V] refitted gamma; lambda, triangular gamma; light ladder [%]
1.0 3.1916; 1.831 2.0822; 20.3
1.2 3.0507; 1.964 2.1181; 17.2
1.4 2.9847; 2.278 2.1982; 14.8
1.6 2.9593; 2.720 2.2982; 13.5
1.8 2.9746; 3.162 2.3826; 13.1
2.0 3.0180; 3.590 2.4505; 13.2
C 1.2-1.4 V, SP/DG/classical: 1.197 1.317 2.195 uF/cm2
C 1.8-2.0 V, SP/DG/classical: 2.478 2.534 2.915 uF/cm2
density-of-states capacitance 18.91 uF/cm2
eps_Si/z_SP 7.36 uF/cm2
surface potential SP 1.2312 V, DG 1.2214 V
fine-grid z: SP 1.4073 nm, DG 1.4073 nm
360 K, same gamma: z_SP 1.4724 nm, z_DG 1.4324 nm
DG with Boltzmann statistics: z 1.3843 nm
rough barriers 3.1, 1.5 eV; masses 0.5, 0.2 m0
wall shift by penetration 0.0883 nm
exchange energy at peak density 29.0 meV
tunnel leakage estimate 2.0e+00 A/cm2
interlayer field 3.73 MV/cm at 1.6 V, 6.55 at 2.0 V
```
